**Wigner correction at 1000 cm⁻¹ and 900 K**

The program tests the factor $\kappa_W=1+u^2/24$, where $u=\hbar\omega/k_BT$ and $\omega$ is the size of the imaginary frequency. It finds $u=1.599$ and a rise of the rate by 10.65 per cent. It asserts that the transmission formula for a parabolic barrier agrees with direct integration of the Schrödinger equation at three energies, and that the closed thermal factor agrees with quadrature. The series coefficients 1/24 and 7/5760 are asserted by symbolic expansion. For barriers $V_0/\cosh^2(x/a)$ of height $V_0=0.02$, 0.04 and 0.08 hartree, the Numerov method gives factors of 1.129, 1.122 and 1.118, which approach the parabolic value 1.115. A three-state master equation confirms the formula for sticking through a precursor, with rises of 10.5 and 5.1 per cent for sticking probabilities without tunnelling of 0.01 and 0.5. At 300 K the program asserts that the parabolic factor and the factor of the lowest finite barrier both exceed the Wigner factor by more than 20 per cent; the output gives 3.54 and 3.08 against 1.96.

## Program and output

```python
"""Result under test: for an imaginary frequency of 1000 cm^-1 at 900 K the
Wigner factor 1 + u^2/24 raises a hydrogen-transfer rate by about 11 per cent.
u      = hbar*omega/(kB*T), omega = size of the imaginary frequency
kappa  = thermal rate with quantum transmission / rate with classical step
V0     = barrier height; s0 = sticking probability without tunnelling
Energies are in hartree. The finite barrier is V0*sech(x/a)^2."""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm

hartree = const.physical_constants["Hartree energy"][0]
wavenumber = 1000.0      # cm^-1
temperature = 900.0      # K
cold_temperature = 300.0 # K
quantum = const.h * const.c * wavenumber * 100.0 / hartree


def thermal_energy(T):
    return const.k * T / hartree


def wigner(u):
    return 1.0 + u**2 / 24.0


def parabolic(u):
    return (u / 2.0) / np.sin(u / 2.0)


def parabolic_transmission(eps):
    return 1.0 / (1.0 + np.exp(-2.0 * np.pi * eps))


def integrated_parabola(eps, edge=20.0):
    """Transmission from the Schroedinger equation psi'' = -(q^2+2 eps) psi."""
    k = np.sqrt(edge**2 + 2.0 * eps)
    slope = edge / k
    psi = 1.0 / np.sqrt(k) + 0.0j
    start = [psi, (1j * k - slope / (2.0 * k)) * psi]
    sol = solve_ivp(lambda q, y: [y[1], -(q*q + 2.0*eps) * y[0]],
                    (edge, -edge), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    g = np.sqrt(k) * sol.y[0, -1]
    d = np.sqrt(k) * sol.y[1, -1]
    incident = 0.5 * (g + (d - slope * g / (2.0 * k)) / (1j * k))
    return 1.0 / abs(incident)**2


def flux_parts(u):
    """Flux gained below the top and lost above it, in classical units."""
    c = 2.0 * np.pi / u
    gain = quad(lambda y: np.exp(y - np.logaddexp(0.0, c * y)),
                0.0, 150.0, points=[1.0, 10.0], limit=300)[0]
    loss = quad(lambda y: np.exp(-y - np.logaddexp(0.0, c * y)),
                0.0, 150.0, points=[1.0, 10.0], limit=300)[0]
    return gain, loss


def finite_barrier_factor(V0, kT, step=0.002, edge=9.0, count=801):
    """Numerov transmission through V0*sech(x/a)^2, then thermal average."""
    strength = 2.0 * V0 / quantum
    b = V0 / kT
    e = np.linspace(0.02, 1.0 + 22.0 / b, count)
    k = strength * np.sqrt(e)
    n = int(round(2.0 * edge / step))
    x = edge - step * np.arange(n + 1)
    barrier = 1.0 / np.cosh(x)**2

    def weight(i):
        return 1.0 - step**2 * strength**2 * (barrier[i] - e) / 12.0

    older = np.exp(1j * k * x[0])
    newer = np.exp(1j * k * x[1])
    w_old, w_new = weight(0), weight(1)
    for i in range(2, n + 1):
        w_next = weight(i)
        following = ((12.0 - 10.0*w_new)*newer - w_old*older) / w_next
        older, newer = newer, following
        w_old, w_new = w_new, w_next
    z0 = np.exp(1j * k * x[-2])
    z1 = np.exp(1j * k * x[-1])
    incident = (older / z1 - newer / z0) / (z0 / z1 - z1 / z0)
    transmission = 1.0 / np.abs(incident)**2
    f = b * transmission * np.exp(-b * (e - 1.0))
    return float(np.sum(0.5 * (f[1:] + f[:-1])) * (e[1] - e[0]))


def precursor_sticking(s0, factor):
    """Long-time reacted share of a precursor; desorption rate is one."""
    react = factor * s0 / (1.0 - s0)
    rates = np.array([[-(react + 1.0), 0.0, 0.0],
                      [react, 0.0, 0.0],
                      [1.0, 0.0, 0.0]])
    return expm(60.0 * rates)[1, 0]


kT = thermal_energy(temperature)
u = quantum / kT
kT_cold = thermal_energy(cold_temperature)
u_cold = quantum / kT_cold

# Transmission of the parabola against direct integration
eps_values = [-0.4, 0.0, 0.3]
numerical_T = [integrated_parabola(eps) for eps in eps_values]
for eps, value in zip(eps_values, numerical_T):
    # matching to asymptotic waves at |q| = 20 limits the accuracy
    assert abs(value - parabolic_transmission(eps)) < 2e-4

# Thermal average by quadrature against the closed form
gain, loss = flux_parts(u)
gain_cold, loss_cold = flux_parts(u_cold)
assert abs(1.0 + gain - loss - parabolic(u)) < 1e-7
assert abs(1.0 + gain_cold - loss_cold - parabolic(u_cold)) < 1e-6

# Both flux parts share the same linear term for small u
small = 0.01
linear = small * np.log(2.0) / (2.0 * np.pi)
for part in flux_parts(small):
    assert abs(part / linear - 1.0) < 0.01

# Series coefficients by symbolic expansion
z = sp.symbols("z")
series = sp.series((z / 2) / sp.sin(z / 2), z, 0, 6).removeO()
assert series.coeff(z, 2) == sp.Rational(1, 24)
assert series.coeff(z, 4) == sp.Rational(7, 5760)
next_term = float(series.coeff(z, 4)) * u**4

# The stated percentage
rise = 100.0 * (wigner(u) - 1.0)
assert round(rise) == 11

# Finite barriers approach the parabolic value as the height grows
heights = [0.02, 0.04, 0.08]
finite = [finite_barrier_factor(V0, kT) for V0 in heights]
excess = np.array(finite) - parabolic(u)
assert excess[0] > excess[1] > excess[2] > 0.0
assert 1.7 < excess[0] / excess[1] < 2.3
assert 1.7 < excess[1] / excess[2] < 2.3
assert all(abs(value - wigner(u)) < 0.03 for value in finite)
finer = finite_barrier_factor(heights[0], kT, step=0.001)
assert abs(finer - finite[0]) < 1e-5

# At low temperature the leading term is no longer sufficient
finite_cold = finite_barrier_factor(heights[0], kT_cold)
assert finite_cold > 1.2 * wigner(u_cold)
assert parabolic(u_cold) > 1.2 * wigner(u_cold)

# Sticking through a precursor
start_values = [0.01, 0.5]
sticking_rises = []
for s0 in start_values:
    ratio = precursor_sticking(s0, wigner(u)) / precursor_sticking(s0, 1.0)
    formula = wigner(u) / (1.0 + s0 * (wigner(u) - 1.0))
    assert abs(ratio - formula) < 1e-9
    sticking_rises.append(100.0 * (ratio - 1.0))

shift = kT * np.log(wigner(u))
shift_meV = shift * hartree / const.e * 1000.0

print(f"imaginary frequency: {wavenumber:.0f} cm^-1")
print(f"temperature: {temperature:.0f} K")
print(f"hbar*omega: {quantum:.6f} hartree")
print(f"kB*T: {kT:.6f} hartree")
print(f"u = hbar*omega/(kB*T): {u:.4f} (no unit)")
print(f"u squared: {u*u:.4f} (no unit)")
print(f"Wigner factor: {wigner(u):.4f} (no unit)")
print(f"Wigner rise of the rate: {rise:.2f} per cent")
print(f"next series term, 7u^4/5760: {next_term:.4f} (no unit)")
print(f"parabolic factor: {parabolic(u):.4f} (no unit)")
print(f"flux gained below the top: {gain:.4f} (classical flux = 1)")
print(f"flux lost above the top: {loss:.4f} (classical flux = 1)")
for eps, value in zip(eps_values, numerical_T):
    print(f"parabola, (E-V0)/(hbar*omega) = {eps:.1f}: "
          f"integrated transmission {value:.4f}, "
          f"formula {parabolic_transmission(eps):.4f} (no unit)")
for V0, value in zip(heights, finite):
    print(f"finite barrier V0 = {V0:.2f} hartree: "
          f"V0/(kB*T) = {V0/kT:.2f}, factor {value:.4f} (no unit)")
print(f"equivalent barrier reduction: {shift:.6f} hartree")
print(f"equivalent barrier reduction, converted: {shift_meV:.2f} meV")
for s0, value in zip(start_values, sticking_rises):
    print(f"precursor sticking, s0 = {s0:.2f}: rise {value:.2f} per cent")
print(f"comparison temperature: {cold_temperature:.0f} K")
print(f"u at comparison temperature: {u_cold:.4f} (no unit)")
print(f"Wigner factor there: {wigner(u_cold):.4f} (no unit)")
print(f"parabolic factor there: {parabolic(u_cold):.4f} (no unit)")
print(f"finite barrier factor there, V0 = {heights[0]:.2f} hartree: "
      f"{finite_cold:.4f} (no unit)")
print("done: every assertion held")
```

Running it gives:

```
imaginary frequency: 1000 cm^-1
temperature: 900 K
hbar*omega: 0.004556 hartree
kB*T: 0.002850 hartree
u = hbar*omega/(kB*T): 1.5986 (no unit)
u squared: 2.5557 (no unit)
Wigner factor: 1.1065 (no unit)
Wigner rise of the rate: 10.65 per cent
next series term, 7u^4/5760: 0.0079 (no unit)
parabolic factor: 1.1150 (no unit)
flux gained below the top: 0.2498 (classical flux = 1)
flux lost above the top: 0.1348 (classical flux = 1)
parabola, (E-V0)/(hbar*omega) = -0.4: integrated transmission 0.0749, formula 0.0749 (no unit)
parabola, (E-V0)/(hbar*omega) = 0.0: integrated transmission 0.5000, formula 0.5000 (no unit)
parabola, (E-V0)/(hbar*omega) = 0.3: integrated transmission 0.8682, formula 0.8682 (no unit)
finite barrier V0 = 0.02 hartree: V0/(kB*T) = 7.02, factor 1.1287 (no unit)
finite barrier V0 = 0.04 hartree: V0/(kB*T) = 14.03, factor 1.1218 (no unit)
finite barrier V0 = 0.08 hartree: V0/(kB*T) = 28.07, factor 1.1184 (no unit)
equivalent barrier reduction: 0.000288 hartree
equivalent barrier reduction, converted: 7.85 meV
precursor sticking, s0 = 0.01: rise 10.53 per cent
precursor sticking, s0 = 0.50: rise 5.06 per cent
comparison temperature: 300 K
u at comparison temperature: 4.7959 (no unit)
Wigner factor there: 1.9584 (no unit)
parabolic factor there: 3.5422 (no unit)
finite barrier factor there, V0 = 0.02 hartree: 3.0843 (no unit)
done: every assertion held
```
